Question

A superconductor has inversion symmetry, time-reversal symmetry and strong spin-orbit coupling, and its gap has odd parity. Can symmetry force the gap to vanish along a line on the Fermi surface? Does the answer change on the zone boundary of space group P4/nmm, the setting of CeRh₂As₂?

Answer

On a mirror plane through the zone centre, a mirror removes either the component of the d-vector along the plane normal or the two components in the plane. It never removes all three, so no line node is enforced (Blount's theorem). On a zone face normal to a twofold screw axis, the two degenerate Bloch states can have equal mirror eigenvalues. All three odd-parity components then have the same mirror parity, and an order parameter of the other parity vanishes on the whole curve where the Fermi surface meets the face. In P4/nmm this happens on kx = ±π/a and ky = ±π/a. The derivation follows.

1. Premises and conventions

(a) The normal state has inversion P and time reversal T, with P² = 1 and T² = −1. Spin is not separately conserved, so a spatial operation acts on position and spin together.
(b) At the wavevectors considered, each band is exactly twofold degenerate. Pairs have zero total momentum and are formed within one such doublet. Section 6 drops this last restriction for a model.
(c) The order parameter belongs to a one-dimensional representation: an operation S multiplies it by a number χ(S). Odd parity means χ(P) = −1.
(d) Fermi sheets are generic, so they cross rotation axes at isolated points.

The origin is an inversion centre. A mirror operation M = {m|v} sends r to mr + v. Here v∥ is the part of v in the mirror plane and v⊥ the part along its normal. A translation by R multiplies a Bloch state of wavevector k by exp(−ik·R).

2. Mirror eigenvalues of the degenerate pair

M maps k to itself if mk = k + G with G a reciprocal lattice vector. Since mk − k = −2k⊥, this means 2k⊥ = −G. The value G = 0 gives the plane through the zone centre.

Applying P and then M sends r to −mr + v; the opposite order gives −mr − v. Hence

MP = {1|2v} PM.  (1)

So 2v is a lattice vector, and the number

η = exp(2ik·v⊥) = exp(−iG·v)  (2)

satisfies η² = 1, that is, η = ±1.

A mirror acts on spin as a rotation by π about the normal, and its square gives −1. The spatial part of M² is a translation by v + mv = 2v∥. An eigenvalue g of M therefore obeys g² = −exp(−2ik·v∥), so

g = i s exp(−ik·v∥), s = ±1.  (3)

Let ψ₁ be an eigenstate with sign s₁, and let ψ₂ = PTψ₁. This state has the same k and energy. It is orthogonal to ψ₁ because (PT)² = −1. T commutes with M and is antilinear, so (1) gives

Mψ₂ = exp(−2ik·v) g₁* ψ₂.

Inserting g₁* = −i s₁ exp(ik·v∥) and comparing with (3) yields

s₂ = −η s₁.  (4)

For η = +1 the partners have opposite mirror signs; for η = −1 they have equal signs. The in-plane part v∥ has dropped out, so a glide translation within the plane does not change this relation.

3. Mirror parity of the pairs

The states at −k are Pψ₁ and Pψ₂. Define the pair operator

A_ab = c†[ψ_a] c†[Pψ_b], with a, b = 1, 2.

Since P² = 1 and fermion operators anticommute, P sends A_ab to −A_ba. The odd-parity pairs are therefore the three symmetric combinations A₁₁, A₂₂ and A₁₂ + A₂₁. The even-parity pair is A₁₂ − A₂₁.

The state Pψ_b has wavevector −k, so (1) gives MPψ_b = exp(+2ik·v) g_b Pψ_b. Thus M multiplies A_ab by

Λ_ab = g_a g_b exp(2ik·v) = −η s_a s_b.  (5)

Combining (4) and (5):

η = +1: Λ₁₁ = Λ₂₂ = −1 and Λ₁₂ = Λ₂₁ = +1.
η = −1: Λ₁₁ = Λ₂₂ = Λ₁₂ = Λ₂₁ = +1.

The order parameter at k is the sum of Δ_ab A_ab. Under M it must be multiplied by χ(M), so

(Λ_ab − χ(M)) Δ_ab = 0.  (6)

A component with Λ_ab ≠ χ(M) vanishes.

4. Blount's theorem

Write the symmetric gap matrix as Δ = (d·σ)iσ_y, with the pseudospin z axis along the mirror normal n:

Δ₁₁ = −d₁ + i d₂, Δ₂₂ = d₁ + i d₂, Δ₁₂ = Δ₂₁ = d_n.

For η = +1, equation (6) says:

χ(M) = +1: the in-plane components d₁ and d₂ vanish, while d_n is allowed.
χ(M) = −1: d_n vanishes, while d₁ and d₂ are allowed.

In both cases an invertible gap matrix is allowed: Δ₁₂ = Δ₂₁ ≠ 0 in the first, Δ₁₁ = Δ₂₂ ≠ 0 in the second. The quasiparticle energies obey E² = ξ² + (eigenvalue of ΔΔ†), where ξ is the band energy from the Fermi level. An invertible Δ therefore gives a nonzero gap.

It remains to show that no other operation enforces a line. Take any curve on a Fermi sheet. An operation mapping k to −k becomes, after multiplication by P, one that maps k to itself. Proper rotations fix axes or points, improper operations other than mirrors fix points, and mirrors fix planes. By premise (d), the curve contains a point k₀ at which ±k₀ is preserved by P alone or by P and one mirror M, together with their product.

Choose at k₀ an invertible symmetric Δ allowed by (6), or any invertible symmetric Δ if there is no mirror. Extend it smoothly over a small neighbourhood of k₀. Apply every point-group operation S to this pair operator, multiply by χ(S)*, and add the results. The sum belongs to the required representation. At k₀ the contributing operations add equal terms, because the chosen Δ already has the correct parities. The sum is thus an allowed order parameter with a nonzero gap at k₀.

So symmetry forces no line node if η = +1 on every mirror plane. A symmorphic group with inversion satisfies this condition: its origin can be put at a point where all v = 0.

5. The nonsymmorphic exception in P4/nmm

For η = −1 every pair has Λ = +1. Equation (6) then gives

χ(M) = −1 ⇒ Δ₁₁ = Δ₂₂ = Δ₁₂ = Δ₂₁ = 0.  (7)

All three components of d vanish along the intersection of the Fermi surface with the face. This is an enforced line node. For χ(M) = +1 all three components are allowed.

By (2), η = −1 requires v⊥ ≠ 0. The product MP is then a twofold rotation about the normal combined with the translation v⊥ along it, which is a screw operation.

From here on, lengths along each axis are measured in the lattice constant of that axis, so the zone faces lie at ±π. With the origin at an inversion centre, the mirror operations of P4/nmm are:

(½ − x, y, z): η = exp(ikx), so η = −1 on kx = π.
(x, ½ − y, z): η = exp(iky), so η = −1 on ky = π.
(x + ½, y + ½, −z): v⊥ = 0, so η = +1 on kz = 0 and kz = π.
(y, x, z): v = 0, so η = +1.
(½ − y, ½ − x, z): η = exp(i(kx + ky)) = +1, since its invariant planes have kx + ky = 2π × integer.

The horizontal glide plane thus keeps Blount's result even at kz = π. The exception sits on the side faces.

The point group is D₄h. Let C₂x be the twofold rotation about x, in the class C₂′. Since Mx is the product of P and C₂x, odd parity gives χ(Mx) = −χ(C₂x). Therefore:

A₁u and B₁u: χ(Mx) = −1, line nodes enforced on the side faces.
A₂u and B₂u: χ(Mx) = +1, no line nodes enforced there.

The fourfold rotation carries the result from kx = π to ky = π.

6. A model that shows the node and its opening

Place one orbital on each of the sites (¼, ¼, z₀) and (−¼, −¼, −z₀) of the cell. Pauli matrices τ act on the two sites and σ on spin. Bloch sums use the phase exp(ik·R) of the cell position R. The Hamiltonian is

H = ξ₀ + F[cos φ τ_x − sin φ τ_y] + r τ_z(sin kx σ_y − sin ky σ_x),  (8)

ξ₀ = −2J(cos kx + cos ky) − 2J_z cos kz − μ,
F = 4u cos(kx/2) cos(ky/2), φ = (kx + ky)/2.

J and J_z are hoppings between like sites, u is the hopping between unlike sites, and r > 0 is a spin-orbit energy of opposite sign on the two sites. Direct substitution shows that (8) respects T, P, Mx and the fourfold operation of P4/nmm.

For A₁u take Δ = D iσ_y with

D = d·σ, d = Δ₀(sin kx, sin ky, sin kz).  (9)

This D is odd in k and equal on both sites, so it has odd parity. Under Mx it changes sign.

Away from degeneracies, write H = ξ₀ + wN with N² = 1 and

w² = F² + r²(sin²kx + sin²ky).

The projector on the upper band is Π = (1 + N)/2. From NDN = (ND + DN)N − D one finds

ΠDΠ = ½(ND + DN)Π.

The hopping part of N commutes with D. The spin-orbit part contributes the scalar product of (−sin ky, sin kx, 0) with d, which is zero. Hence ½(ND + DN) has the square F²|d|²/w², and the gap within the band is

Δ_band = |d| |F| / w.  (10)

On kx = 0 the factor F is nonzero for ky ≠ π, so the gap is finite wherever d ≠ 0. On kx = π, F = 0 and the gap vanishes for every ky and kz, as (7) demands. With kx = π − p and 0 < ky < π, expansion for small p gives

Δ_band → u |p| Δ₀ √(sin²ky + sin²kz) / (r sin(ky/2)), for u > 0.

The gap opens linearly in the distance from the face.

Now keep pairing between the two bands as well. Express the hole states in the time-reversed basis, and let ρ denote Pauli matrices in particle-hole space. On kx = π the full matrix is

B = ρ_z(ξ₀ − r sin ky X) + ρ_x D, X = τ_z σ_x.  (11)

There D contains σ_y and σ_z alone, so it anticommutes with X. Consequently ρ_z X commutes with B. Moving its term to the left and squaring gives

(B + r sin ky ρ_z X)² = ξ₀² + |d|².

With s = ±1 the eigenvalue of ρ_z X, the energies are

E = −s r sin ky ± √(ξ₀² + |d|²).  (12)

A zero-energy state exists where

ξ₀² = r² sin²ky − |d|².  (13)

Interband pairing thus displaces the line node within the face, and the node survives while (13) has a solution.

7. Numerical illustration for the CeRh₂As₂ setting

Apply (8) to the P4/nmm zone face kx = π with these assumed parameters: J = 10 meV, J_z = 1 meV, u = 5 meV, r = 4 meV, μ = 20 meV and Δ₀ = 0.1 meV. The numbers below belong to this model, not to the measured compound.

The upper band crosses the Fermi level where ξ₀ = −r sin ky. The A₁u node follows from (13) with ξ₀ < 0. Solving for ky at three values of kz gives:

kz = 0: Fermi point ky = 1.47162, node ky = 1.47168
kz = π/2: Fermi point ky = 1.37340, node ky = 1.37352
kz = π: Fermi point ky = 1.27518, node ky = 1.27524

At kz = π/2 the node is displaced from the Fermi point by 1.23 × 10⁻⁴ in ky. Diagonalising the 8×8 matrix (11) at the three nodes gives zero-energy states each time.

Next move off the face to kx = 9π/10, at kz = π/2. The upper band crosses the Fermi level at ky = 1.3800, and (10) gives a gap of 0.0726 meV. The full 8×8 matrix at that wavevector has a lowest positive energy of 0.0726 meV.

For comparison, take the A₂u order parameter D = Δ₀τ_z on the face. It commutes with X, so E² = (ξ₀ − r sin ky X)² + Δ₀², with X replaced by its eigenvalue ±1. At the Fermi point for kz = π/2 the lowest positive energy is 0.100 meV, equal to Δ₀. On the same zone face, the mirror-odd A₁u state has a line node and the mirror-even A₂u state has a full gap.